Weak contrast and the exponent of a mixing rule: a conversation in office hours

Student: I have seen a cube-root rule, a logarithmic rule and a series rule for the permittivity of a mixture. They look like three guesses. What selects an exponent?

Lecturer: The dimension of space, once we demand agreement at weak contrast. Let me state the premises. The material fills a large periodic cell, a cube in d dimensions. Its relative permittivity ε(r) is real, positive, bounded and scalar. There is no free charge, and the field is quasi-static:

curl E = 0, div D = 0, D = ε₀ε(r)E.

In one dimension the curl condition drops out. Angle brackets denote the average over the cell. The mean field is fixed, ⟨E⟩ = E₀, and the effective permittivity ε_e is defined by ⟨D⟩ = ε₀ε_e E₀.

Student: And "statistically isotropic"?

Lecturer: Write m = ⟨ε⟩ and ε = m(1 + tu), where ⟨u⟩ = 0 and t ≥ 0 measures the contrast. Isotropy enters through the covariance C(s) = ⟨u(r)u(r+s)⟩. It must keep its value when two components of s are swapped or one of them changes sign.

Student: You still have to solve for the field in an unknown microstructure.

Lecturer: To low order in t, a projection does it. Expand any periodic vector field v in plane waves exp(iq·r) with coefficients v_q. Define Pv by dropping the q = 0 term and replacing each other coefficient by

q(q·v_q)/q².

This keeps the part of v_q along q. Three facts follow:

(a) If div v = 0, then q·v_q = 0, so Pv = 0.
(b) E − E₀ has zero mean and zero curl, so its coefficients lie along q, and P(E − E₀) = E − E₀. Since PE₀ = 0, this says PE = E − E₀.
(c) Projection lengthens no coefficient, so by Parseval's theorem P does not increase the root-mean-square size of a field.

Now D is proportional to E + tuE and has zero divergence. By (a), P(E + tuE) = 0, and by (b)

E = E₀ − tP(uE).

Student: The unknown field is on both sides.

Lecturer: So substitute repeatedly:

E = E₀ − tP(uE₀) + t²P(uP(uE₀)) − …

Let U be the largest value of |u|. By (c), the nth correction has root-mean-square size at most (tU)ⁿ|E₀|. The series therefore converges if tU < 1, and that is our weak-contrast premise.

Now average D:

⟨D⟩/(ε₀m) = ⟨E⟩ + t⟨uE⟩ = E₀ + t⟨u⟩E₀ − t²⟨uP(uE₀)⟩ + O(t³).

The term linear in t vanishes because ⟨u⟩ = 0.

Student: The quadratic term must contain the shapes of the grains.

Lecturer: Let us see. The coefficients of uE₀ are u_qE₀, and u is real, so the coefficient at −q is the complex conjugate of u_q. Hence

⟨uP(uE₀)⟩ = AE₀, A_ij = Σ |u_q|² q_i q_j/q².

The sum runs over q ≠ 0. The weights |u_q|² are the Fourier coefficients of C(s), so they share its symmetry. Reversing axis i changes the sign of q_i q_j for j ≠ i and leaves the weight alone, so the off-diagonal elements cancel. Swapping two axes shows that the diagonal elements are equal. Their sum is

A_11 + … + A_dd = Σ |u_q|² = ⟨u²⟩.

Each diagonal element is therefore ⟨u²⟩/d. The grain shapes have dropped out at this order. With δε = ε − m = mtu,

ε_e = ⟨ε⟩ − ⟨(δε)²⟩/(d⟨ε⟩) + O(t³).

Student: I don't trust an argument in which the geometry disappears. Show me a three-dimensional case that can be solved without the expansion.

Lecturer: Take ε = g(x)g(y)g(z) with g(x) = 1 + s cos x, where s is now a number with 0 < s < 1 and the cell has side 2π. Try a field along x, E_x = c/g(x), with c constant. It depends on x alone, so its curl is zero. Then D_x = ε₀c g(y)g(z) does not depend on x, so its divergence is zero. Both equations hold.

Since ⟨g⟩ = 1, we have ⟨D_x⟩ = ε₀c. The standard integral ⟨1/g⟩ = 1/√(1 − s²) gives ⟨E_x⟩ = c/√(1 − s²). Therefore

ε_e = √(1 − s²) = 1 − s²/2 + O(s⁴).

Now the general formula. Here ⟨ε⟩ = 1 and ⟨ε²⟩ = (1 + s²/2)³, so the variance is 3s²/2 + O(s⁴). Dividing by d = 3 gives 1 − s²/2 again. The covariance has the required symmetry, because the three axes enter alike and the cosine is even.

Student: Fine. Where do the mixing rules come in?

Lecturer: All three are power means. For phases with volume fractions f_i, let

M_k = (Σ f_i ε_i^k)^(1/k) = ⟨ε^k⟩^(1/k), k ≠ 0.

Insert ε = m(1 + tu) and use the binomial series:

⟨ε^k⟩ = m^k [1 + k(k − 1)t²⟨u²⟩/2 + O(t³)].

Taking the power 1/k multiplies the small term by 1/k:

M_k = m[1 + (k − 1)t²⟨u²⟩/2 + O(t³)].

Student: That division fails at k = 0.

Lecturer: There the power mean is defined by its limit, M_0 = exp⟨ln ε⟩. Since ⟨ln(1 + tu)⟩ = −t²⟨u²⟩/2 + O(t³), we get M_0 = m[1 − t²⟨u²⟩/2 + O(t³)]. This is the same formula with k = 0.

Now compare with ε_e = m[1 − t²⟨u²⟩/d + O(t³)]. If the mixture is not uniform, ⟨u²⟩ > 0, and agreement at second order requires

(k − 1)/2 = −1/d, so k = 1 − 2/d.

The equation is linear in k, so there is one solution for each d:

d = 3: k = 1/3, the Looyenga rule, ε_e^(1/3) = Σ f_i ε_i^(1/3).
d = 2: k = 0, the Lichtenecker rule, ln ε_e = Σ f_i ln ε_i.
d = 1: k = −1, the series rule, 1/ε_e = Σ f_i/ε_i.

Student: So the Looyenga rule is proved for three dimensions?

Lecturer: No. We proved that it has the right second-order term. At larger contrast, using it is a further assumption.

Student: Then let me test your nerve. I want a capacitor on a chip with a dielectric of MgTiO₃ and CaTiO₃, tuned so that its permittivity does not drift with temperature.

Lecturer: We can treat a model of it. Assume two separate phases, with grains much smaller than the film thickness, so that d = 3. Assume also that the volume fractions and the capacitor's dimensions do not change with temperature. Let f be the volume fraction of phase 2, the CaTiO₃, and define τ = (1/ε)dε/dT. The assumed parameters are:

Phase 1 (MgTiO₃): ε₁ = 20, τ₁ = 10⁻⁴ K⁻¹.
Phase 2 (CaTiO₃): ε₂ = 160, τ₂ = -1.6 × 10⁻³ K⁻¹.

Student: Those permittivities are hardly close together.

Lecturer: Agreed, so we adopt the Looyenga rule as part of the model. Differentiate ε_e^k = (1 − f)ε₁^k + fε₂^k with respect to temperature and divide by k:

ε_e^k τ_e = (1 − f)ε₁^k τ₁ + fε₂^k τ₂.

Setting τ_e = 0 and solving for f gives

f = τ₁ε₁^k/(τ₁ε₁^k − τ₂ε₂^k).

With k = 1/3, f is 3.03 percent by volume, and the rule gives ε_e = 21.9.

Student: Why not put that f into the second-order formula and avoid the extra assumption?

Lecturer: Try it. The mean is ⟨ε⟩ = 24.2, and the variance is f(1 − f)(ε₂ − ε₁)². The truncated formula returns 16.3, which is below ε₁. That violates the Wiener bound ε_e ≥ 1/⟨1/ε⟩, whose right side is at least ε₁. The premise has failed: the largest value of |δε|/⟨ε⟩ is 5.60, and convergence was shown for values below 1.

Student: And if I had used the logarithmic rule in this film?

Lecturer: Its condition follows by differentiating ln ε_e: (1 − f)τ₁ + fτ₂ = 0, so f = τ₁/(τ₁ − τ₂), or 5.88 percent. Put that fraction into the Looyenga model and the coefficient is τ_e = −8.89 × 10⁻⁵ K⁻¹ instead of zero. It is negative: the film has been given too much of phase 2.

Student: So the choice of exponent changes the recipe.

Lecturer: In this model it does. The weak-contrast result picks k = 1/3 among the power means for d = 3, and the model's zero-drift composition is then 3.03 percent of phase 2.